\section*{Weibull Slope of a Two-Layer Gate Stack and Its Drop at Saturation}

\section{Result and assumptions}

In the column model of percolation breakdown, a gate stack with $n_1$ cells of layer 1 and $n_2$ cells of layer 2 across its thickness has the low-density Weibull slope
\begin{equation}
\beta_{\rm early}=n_1a_1+n_2a_2 ,
\label{eq:early}
\end{equation}
where $a_1,a_2$ are the exponents with which defects grow in time. When layer 2 has saturated and layer 1 is still sparsely filled, the slope is
\begin{equation}
\beta_{\rm late}=n_1a_1 ,
\label{eq:late}
\end{equation}
a drop of $n_2a_2$. The assumptions are these.

\begin{enumerate}
\item The dielectric is divided into $N$ vertical columns of cubic cells. Each column has $n_1\ge1$ cells in layer 1 and $n_2\ge1$ in layer 2.
\item Cells become defective independently of each other, and a defect is permanent.
\item A device fails as soon as every cell of at least one column is defective.
\item At stress time $t$ the probabilities that a cell is defective are
\begin{equation}
\lambda_1=1-e^{-x_1},\qquad \lambda_2=s\,(1-e^{-x_2}),\qquad x_i=(t/\tau_i)^{a_i},
\label{eq:lam}
\end{equation}
with $a_i,\tau_i>0$ and $0<s\le1$.
\end{enumerate}

In assumption 4, $x_i$ is the accumulated failure rate of a cell, so $e^{-x_i}$ is the probability that a susceptible cell has survived. All cells of layer 1 are susceptible, but only a randomly placed fraction $s$ of those in layer 2. Layer 2 therefore saturates at $\lambda_2=s$.

Let $F(t)$ be the failed fraction of a large population of devices. The Weibull law $F=1-\exp[-(t/\eta)^\beta]$ is a straight line of slope $\beta$ when
\begin{equation}
W=\ln[-\ln(1-F)]
\end{equation}
is plotted against $\ln t$. For a curved plot, the local slope is $dW/d\ln t$.

\paragraph{Theorem.} Let $p=\lambda_1^{n_1}\lambda_2^{n_2}$. Under assumptions 1--4,
\begin{equation}
\frac{dW}{d\ln t}=G(p)\,\bigl[n_1a_1h(x_1)+n_2a_2h(x_2)\bigr],
\label{eq:slope}
\end{equation}
\begin{equation}
h(x)=\frac{x}{e^x-1},\qquad G(p)=\frac{p}{(1-p)[-\ln(1-p)]} .
\end{equation}
The slope tends to (\ref{eq:early}) when $x_1,x_2\to0$, and to (\ref{eq:late}) when $x_1\to0$ and $x_2\to\infty$.

\section{Proof}

\paragraph{Lemma 1 (weakest column).} The failure distribution obeys
\begin{equation}
W=\ln N+\ln[-\ln(1-p)] .
\label{eq:W}
\end{equation}

\emph{Proof.} A column is complete when all its $n_1+n_2$ independent cells are defective, which has probability $p=\lambda_1^{n_1}\lambda_2^{n_2}$. The device survives if none of its $N$ independent columns is complete:
\begin{equation}
1-F=(1-p)^N .
\end{equation}
Taking the logarithm and changing the sign gives $-\ln(1-F)=N[-\ln(1-p)]$. A second logarithm gives (\ref{eq:W}).

\paragraph{Lemma 2 (growth of one layer).} For both layers,
\begin{equation}
\frac{d\ln\lambda_i}{d\ln t}=a_ih(x_i),
\end{equation}
and $h$ falls steadily from 1 at $x=0$ to 0 at $x\to\infty$.

\emph{Proof.} The constant $\ln s$ drops out on differentiation. Since $x_i\propto t^{a_i}$, we have $dx_i/d\ln t=a_ix_i$, and
\begin{equation}
\frac{d\ln(1-e^{-x_i})}{d\ln t}
=\frac{e^{-x_i}}{1-e^{-x_i}}\,a_ix_i
=\frac{a_ix_i}{e^{x_i}-1}.
\end{equation}
The last step multiplies numerator and denominator by $e^{x_i}$. Furthermore,
\begin{equation}
\frac1{h(x)}=\frac{e^x-1}{x}=1+\frac x2+\frac{x^2}{6}+\dots
\end{equation}
has positive coefficients. It rises from 1 without bound, so $h$ falls from 1 to 0.

\paragraph{Proof of the theorem.} Differentiate (\ref{eq:W}) by the chain rule. Because $d[-\ln(1-p)]/dp=1/(1-p)$,
\begin{equation}
\frac{dW}{d\ln t}
=\frac{1}{(1-p)[-\ln(1-p)]}\frac{dp}{d\ln t}
=G(p)\frac{d\ln p}{d\ln t},
\end{equation}
where $dp=p\,d\ln p$ was used. From $\ln p=n_1\ln\lambda_1+n_2\ln\lambda_2$ and Lemma 2,
\begin{equation}
\frac{d\ln p}{d\ln t}=n_1a_1h(x_1)+n_2a_2h(x_2),
\end{equation}
which proves (\ref{eq:slope}).

For small $p$, $-\ln(1-p)=p+p^2/2+\dots$, hence
\begin{equation}
G(p)=\frac{1}{(1-p)(1+p/2+\dots)}=1+\frac p2+O(p^2).
\end{equation}
In both limits of the theorem $x_1\to0$, so $\lambda_1\to0$, $p\to0$ and $G\to1$. In the first limit both $h$ factors tend to 1, which gives (\ref{eq:early}). In the second, $h(x_1)\to1$ and $h(x_2)\to0$, which gives (\ref{eq:late}). This completes the proof.

\paragraph{Remark 1 (what must be small).} ``Low density'' refers to the cells, not to the failed fraction. Expanding (\ref{eq:W}) gives
\begin{equation}
W=\ln N+n_1\ln\lambda_1+n_2\ln\lambda_2+\frac p2+O(p^2).
\label{eq:Wsmall}
\end{equation}
With many columns, $Np$ can be of order one, and most devices can have failed, while $p$ is tiny. The gate area enters through $N$ and shifts the plot vertically. It does not alter the slope at a given time.

\paragraph{Remark 2 (first correction).} With $h=1-x/2+O(x^2)$, equation (\ref{eq:slope}) becomes
\begin{equation}
\frac{dW}{d\ln t}=n_1a_1+n_2a_2-\frac{n_1a_1x_1+n_2a_2x_2}{2}+\dots
\label{eq:corr}
\end{equation}
The factor $G$ does not contribute at this order, because $p\le x_1^{n_1}x_2^{n_2}$ contains at least one factor of each $x_i$. Depletion of intact susceptible cells lowers the slope before saturation is complete.

\paragraph{Remark 3 (other saturations).} If layer 1 saturates first while $x_2\ll1$, the same argument with the layers exchanged leaves the slope $n_2a_2$. If both saturate and $s<1$, then $p\to s^{n_2}<1$, both $h$ factors vanish and the slope goes to zero. The failed fraction then levels off at $1-(1-s^{n_2})^N$.

\paragraph{Remark 4 (a check by simulation).} Random cell failure times were drawn for 6000 devices of 300 columns, with $n_1=1$, $n_2=2$ and $s=0.5$. The failed fractions at five times agreed with Lemma 1, the largest deviation being 1.94 standard errors.

\section{Position and width of the bend}

For $x_1\ll1$ and $p\ll1$, put $\lambda_1\simeq x_1$ into (\ref{eq:Wsmall}). The two limits of layer 2, $\lambda_2\simeq sx_2$ and $\lambda_2\simeq s$, give the straight lines
\begin{align}
W_{\rm early}&=\ln N+n_2\ln s+n_1a_1\ln\frac t{\tau_1}+n_2a_2\ln\frac t{\tau_2},\\
W_{\rm late}&=\ln N+n_2\ln s+n_1a_1\ln\frac t{\tau_1}.
\end{align}
Their difference, $n_2a_2\ln(t/\tau_2)$, vanishes at $t=\tau_2$. They therefore cross at
\begin{equation}
W_b=\ln N+n_2\ln s+n_1a_1\ln\frac{\tau_2}{\tau_1}.
\label{eq:bend}
\end{equation}
The saturation level $s$ moves both lines vertically by the same amount and leaves their slopes alone. At the crossing $x_2=1$ and $\lambda_2=s(1-1/e)$, so the curve lies below $W_b$ by $-n_2\ln(1-1/e)$.

The change of slope is gradual. Layer 2 retains 90\% of its contribution at $x_2=0.207$ and 10\% at $x_2=3.615$. Since $t=\tau_2x_2^{1/a_2}$, these times have the ratio $(3.615/0.207)^{1/a_2}$. A small growth exponent gives a wide bend.

\section{Worked example: SiO$_2$ under HfO$_2$}

Take 1 nm of SiO$_2$ (layer 1) and 3 nm of HfO$_2$ (layer 2), with a cell edge of 1 nm. Then $n_1=1$ and $n_2=3$. The model parameters are $a_1=0.6$, $a_2=0.4$, $\tau_1=10^9$ s, $\tau_2=100$ s and $s=0.1$. A test device of $1\ \mu{\rm m}^2$ has $N=10^6$ columns. The limiting slopes are
\begin{equation}
\beta_{\rm early}=0.6+3(0.4)=1.8,\qquad \beta_{\rm late}=0.6 .
\end{equation}
The lines cross at 100 s, where
\begin{equation}
W_b=13.82-6.91-9.67=-2.76 .
\end{equation}
The curve lies 1.38 lower, at $W=-4.14$, or $F=1.6\%$. Its slope there is 1.30. The 90\% and 10\% points of the HfO$_2$ contribution are at 1.95 s and 2480 s, 3.1 decades apart.

The test device reaches $F=63.2\%$, where $W=0$, at $t_{63}=1.01\times10^4$ s. The slope is then 0.61, although the probability that a given column is complete is only $10^{-6}$. The low slope comes from the saturated HfO$_2$ layer, not from the large failed fraction. If $\tau_2$ were raised until $x_2\ll1$ at this time, (\ref{eq:slope}) would return the slope to 1.8. The failed fraction would then be tiny, but a larger $N$ restores $F=63.2\%$ without changing the slope (Remark 1).

At 1 s the slope is 1.71, but $F$ is only $1.3\times10^{-5}$. A sample of a hundred such devices, whose first failure is expected near the 1\% level, would show the later part of the bend and the low-slope branch, but not the full early slope.

\paragraph{Extrapolation to a circuit.} Let a circuit have a gate area of $10^5\ \mu{\rm m}^2$ and an allowed failed fraction of $10^{-3}$. By Lemma 1 the larger area adds $\ln10^5$ to $W$. The same stress time therefore corresponds, on the test-device plot, to
\begin{equation}
W=\ln[-\ln(1-10^{-3})]-\ln10^5=-18.42 .
\end{equation}
Solving (\ref{eq:W}) gives a circuit lifetime of 0.017 s under this accelerated stress. The local slope is 1.78. This agrees with (\ref{eq:corr}): here $x_2=(0.01712/100)^{0.4}=0.031$, and the correction is $-1.2(0.031)/2=-0.019$.

A straight line of slope $\beta$ drawn through the test device's 63.2\% point predicts $t=t_{63}e^{W/\beta}$. The two limiting slopes give
\begin{align}
\beta=0.6:&\quad t=1.01\times10^4\,e^{-30.7}\ {\rm s}=4.7\times10^{-10}\ {\rm s},\\
\beta=1.8:&\quad t=1.01\times10^4\,e^{-10.23}\ {\rm s}=0.36\ {\rm s}.
\end{align}
The first is too short by a factor of $3.7\times10^7$, the second too long by a factor of 21. The model lifetime lies between them because the local slope stays between 0.61 and 1.8 from the circuit lifetime to $t_{63}$. The early slope is right for the circuit's branch, but its line must not be anchored on the late branch.

\section{Where the assumptions fail}

\subsection{Defects present before stress}

Let a fraction $g<s$ of the HfO$_2$ cells be defective at $t=0$. Then
\begin{equation}
\lambda_2=g+(s-g)(1-e^{-x_2}),\qquad
\frac{d\ln\lambda_2}{d\ln t}=\frac{(s-g)a_2x_2e^{-x_2}}{\lambda_2}.
\end{equation}
For $x_2\ll1$ the second expression becomes
\begin{equation}
a_2\,\frac{(s-g)x_2}{g+(s-g)x_2}.
\end{equation}
It approaches $a_2$ only if $(s-g)x_2\gg g$. The slope (\ref{eq:early}) thus needs the window $g/(s-g)\ll x_2\ll1$, together with $x_1\ll1$. At still earlier times the as-grown defects dominate, layer 2 is effectively constant, and the slope is again $n_1a_1$.

An assumed density of $10^{18}\ {\rm cm}^{-3}$ means $g=10^{-3}$ for a 1 nm cell. With all other parameters fixed, the circuit lifetime falls from 0.017 to 0.0098 s and the local slope from 1.78 to 1.44. At this lifetime $x_2=(0.0098/100)^{0.4}=0.025$ is only about 2.5 times $g/(s-g)=0.010$, so the lower condition of the window is not met and the full early slope is not reached.

\subsection{Paths that step sideways}

\paragraph{Proposition.} Let a path go from each plane of cells to the next, either straight on or to a neighbouring column. In a finite block of cells the failure probability $P$ still has the logarithmic slopes (\ref{eq:early}) and (\ref{eq:late}) in the two limits.

\emph{Proof.} Every path contains one cell from each plane and is fully defective with probability $\lambda_1^{n_1}\lambda_2^{n_2}$. Let there be $M$ paths. Adding their probabilities overestimates $P$ by at most the sum over pairs of paths that are both defective. Two different paths contain at least one extra cell between them, so each pair carries at least one extra factor $\lambda_1$ or $\lambda_2$. Hence
\begin{equation}
P=M\lambda_1^{n_1}\lambda_2^{n_2}\,[1+O(\lambda_1+\lambda_2)],
\end{equation}
with the early slope. If $\lambda_2$ is fixed at $s$ and $\lambda_1\to0$, failure still needs at least $n_1$ defective cells in layer 1. The lowest term is $K(s)\lambda_1^{n_1}$ with $K(s)>0$, which has the late slope.

A periodic strip five cells wide, with $n_1=2$, $n_2=1$ and the example's exponents, was checked by summing over all its states. It has $5\times3^2=45$ paths. Its slopes are 1.60 at low density and 1.20 with layer 2 held at $s=0.1$, as the proposition requires.

In the three-dimensional example nine cells can be reached at each step. One SiO$_2$ cell then begins $9^3=729$ paths instead of one. In saturated HfO$_2$ many of these overlap. Random sampling gives a probability of 0.291 that at least one is complete, against $s^3=10^{-3}$ for the straight column, a gain of 291. If $\tau_1$ is refitted to keep $t_{63}$, the difference between the gains remains in the tail. It raises $W$ there by about $\ln(729/291)=0.92$ and multiplies the circuit lifetime by about $e^{-0.92/1.78}=0.60$.

\subsection{Field transfer to the SiO$_2$}

A complete HfO$_2$ path conducts, so the SiO$_2$ cell below it may take a larger share of the voltage. Suppose that it then ages $A>1$ times faster, and that damage depends on accumulated exposure. If the path is completed at time $u$, the exposure at time $t$ is $u+A(t-u)$. While layer 1 remains sparse,
\begin{equation}
p=\int_0^t\left[\frac{u+A(t-u)}{\tau_1}\right]^{b_1}d\bigl[\lambda_2(u)^{n_2}\bigr],\qquad b_i=n_ia_i .
\end{equation}
At early times $\lambda_2^{n_2}=s^{n_2}(u/\tau_2)^{b_2}$. Substituting $u=vt$ takes all powers of $t$ outside the integral:
\begin{equation}
p=s^{n_2}\left(\frac t{\tau_1}\right)^{b_1}\!\left(\frac t{\tau_2}\right)^{b_2}
\int_0^1 b_2v^{b_2-1}[v+A(1-v)]^{b_1}dv .
\end{equation}
The integral is a constant, so the early slope is still $b_1+b_2$. Long after saturation, most HfO$_2$ paths were completed at $u\ll t$. Then $p\simeq s^{n_2}(At/\tau_1)^{b_1}$, and the late slope is still $b_1$.

The early gain is smaller than the late gain $A^{b_1}$, because $v+A(1-v)<A$ for $v>0$. Refitting $\tau_1$ to $t_{63}$ therefore lengthens the predicted circuit lifetime. For an extreme estimate, take 2 V across the stack, relative permittivities 3.9 and 20, and a completed HfO$_2$ path that carries no voltage. The SiO$_2$ field rises from
\begin{equation}
\frac{2\ {\rm V}}{(1+3\times3.9/20)\ {\rm nm}}=12.6\ {\rm MV/cm}
\end{equation}
to 20 MV/cm. If ageing follows the 40th power of the field, $A=10^8$. After the refit the lifetime changes by a factor of only 1.31, since most of the speedup is absorbed into $\tau_1$.

This estimate leaves out the opposite transfer, in which SiO$_2$ that fails first raises the field in the HfO$_2$ above it. Consider it first acting alone, with $A=1$. If the susceptible HfO$_2$ cells there then fail almost at once, $p\simeq s^{n_2}\lambda_1^{n_1}$. The slope is then $n_1a_1$ even while $x_2\ll1$, and the steep branch is lost. If they instead age a finite factor $B>1$ faster, their exposure is at most $Bt$. The substitution $u=vt$ then again gives the early slope $b_1+b_2$, but only while $(Bt/\tau_2)^{a_2}\ll1$. Acting alone, reverse transfer thus moves the steep branch to earlier times. With $\tau_1$ refitted to $t_{63}$, $B=10$ multiplies the circuit lifetime by 0.28. In the extreme estimate the HfO$_2$ field rises from 2.5 to 6.7 MV/cm. The 40th power, if it also held for HfO$_2$, would give $B\approx2\times10^{17}$, and the lifetime would fall to the late-slope value of $4.7\times10^{-10}$ s.

When both transfers act, either layer can be complete first, and the two orders add. For very large $B$, $A\gg1$ and $x_2\ll1$,
\begin{equation}
p\simeq s^{n_2}\left(\frac t{\tau_1}\right)^{b_1}\left[1+C\left(\frac t{\tau_2}\right)^{b_2}\right],
\end{equation}
where $C$ is the integral over $v$ above, about $0.59A^{0.6}$ in the example. The slope is $n_1a_1$ only while the second term is small. For $A=10^8$ the two terms are equal near 0.016 s, and the slope then rises to about 1.7 before the bend. The refitted circuit lifetime changes by a factor of 0.86, with a local slope of 1.16. The outcome therefore depends on the relative strength of the two transfers.

\subsection{From stress to use}

If both time constants are multiplied by the same factor, the plot moves along the time axis without changing shape. If the factors differ, (\ref{eq:bend}) gives, at fixed $N$ and $s$,
\begin{equation}
\Delta W_b=n_1a_1\,\Delta\ln(\tau_2/\tau_1).
\end{equation}
For $\tau_i\propto e^{E_i/kT}$ and $E_2-E_1=0.2$ eV, cooling from 398 to 358 K shifts the bend by $+0.39$. For $\tau_i\propto V^{-m_i}$ and $m_2-m_1=5$, halving the voltage shifts it by $0.6\times5\ln2=+2.08$. A positive shift puts more of the failure distribution on the steep branch. The slope seen near the 63.2\% point under stress therefore need not be the slope there in use.

\subsection{The example and real stacks}

An SiO$_2$ layer near 1 nm under a few nanometres of HfO$_2$ is a real type of gate stack. The growth exponents and cell size are rough model values, and the time constants were chosen to put the bend within reach of a test. The saturation density, $10^{20}\ {\rm cm}^{-3}$, is high and uncertain. The field of 12.6 MV/cm denotes severe stress, and 20 MV/cm lies far beyond normal operation, so $A=10^8$ is an extrapolation rather than a material constant. Real stacks can break the assumption of a defect-free start. At the assumed as-grown density this alone shortens the circuit lifetime by a factor of about 1.8. Thickness variations, clustering of defects (for example at HfO$_2$ grain boundaries, which breaks the independence of cells) and a gradual rise of current after the first path forms are also left out, and their effect is not estimated here. A measured drop in slope therefore does not by itself show that a layer has saturated. The lifetimes above are model values under stress, not predictions for operating circuits. The numerical output lists the remaining intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
simulation: largest deviation 1.94 std errors
SiO2 1.0 nm, HfO2 3.0 nm, cell edge 1.0 nm
cells per column n1 = 1, n2 = 3
exponents a1 = 0.6, a2 = 0.4
time constants tau1 = 1.0e+09 s, tau2 = 100.0 s
HfO2 saturation fraction 0.1
HfO2 saturation density 1.0e+20 cm^-3
test area 1.0 um^2, columns 1.0e+06
limiting slopes: early 1.80, late 0.60
time (s), SiO2 occupation, HfO2 occupation, F, W, slope:
  1e-04  1.585e-08  3.973e-04  9.940e-13  -27.637  1.798
  1e-02  2.512e-07  2.481e-03  3.834e-09  -19.379  1.785
  1e+00  3.981e-06  1.466e-02  1.253e-05  -11.287  1.707
  1e+02  6.309e-05  6.321e-02  1.581e-02  -4.139  1.298
  1e+04  9.995e-04  9.982e-02  6.299e-01  -0.006  0.613
asymptotes cross at 100.0 s, W = -2.763
true curve below crossing by 1.376
HfO2 slope share 90%: x2 = 0.207, time 1.95 s
HfO2 slope share 50%: x2 = 1.256, time 177 s
HfO2 slope share 10%: x2 = 3.615, time 2.48e+03 s
bend width, 90% to 10%: 3.10 decades
test device 63.2% time 1.01e+04 s
slope there 0.613
column probability there 1.000e-06
circuit area 1.0e+05 um^2, F = 1.0e-03
equivalent test-device W = -18.420
circuit lifetime under stress 0.01712 s
local slope at circuit lifetime 1.781
late-slope extrapolation 4.69e-10 s
  true / extrapolated = 3.65e+07
early-slope extrapolation 0.363 s
  extrapolated / true = 21.2
as-grown density 1.0e+18 cm^-3, fraction 1.0e-03
  lifetime 0.00976 s, local slope 1.440
strip: 45 shortest paths, n1 = 2, n2 = 1
  slopes early 1.600, late 1.200
sideways HfO2 crossing probability 0.291
  path gain early 729, late 291
  lifetime factor after refit 0.60
stress 2.0 V, permittivities 3.9 and 20.0
SiO2 field 12.6 to 20.0 MV/cm
  voltage power 40, ageing speedup 1.00e+08
  lifetime factor after refit 1.31
temperature 398.15 K to 358.15 K
  energy excess of HfO2 0.2 eV
  bend shift in W +0.39
voltage lowered by factor 2.0
  power excess of HfO2 5
  bend shift in W +2.08
\end{verbatim}
